# Misfit Strain and the Landau Coefficient of a Clamped Perovskite Film: verification in Python

```python
"""
Result under test: a cubic (001) film with in-plane strain u, free top face and
polarisation P along its normal has the energy  a_film P^2/2 + b_film P^4/4 with
    a_film = alpha - 4 Q12 u/(s11+s12),   b_film = beta + 4 Q12^2/(s11+s12).
alpha, beta : stress-free Landau coefficients (energy alpha P^2/2 + beta P^4/4)
s11,s12,s44 : elastic compliances;  Q11,Q12,Q44 : electrostriction coefficients
(strain = Q P P, engineering shear). SI units inside, engineering units printed.
The reference side minimises the full six-component elastic energy numerically.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar

eps0, e, kB, hbar, me = sc.epsilon_0, sc.e, sc.k, sc.hbar, sc.m_e


def cubic_matrix(m11, m12, m44):
    m = np.diag([m11 - m12] * 3 + [m44] * 3).astype(float)
    m[:3, :3] += m12
    return m


def relaxed_energy(P, material, held, load=np.zeros(6)):
    """Energy density with some strains held and the others relaxed under load."""
    alpha, beta, s, Q = material
    C = np.linalg.inv(cubic_matrix(*s))
    x, y, z = P
    spontaneous = cubic_matrix(*Q) @ np.array([x*x, y*y, z*z, y*z, x*z, x*y])
    fixed = list(held)
    free = [i for i in range(6) if i not in held]
    elastic = np.zeros(6)
    for i in fixed:
        elastic[i] = held[i] - spontaneous[i]
    if free:
        rhs = load[free] - C[np.ix_(free, fixed)] @ elastic[fixed]
        elastic[free] = np.linalg.solve(C[np.ix_(free, free)], rhs)
    strain = elastic + spontaneous
    landau = alpha*(x*x + y*y + z*z)/2 + beta*(x**4 + y**4 + z**4)/4
    return landau + elastic @ C @ elastic/2 - load[free] @ strain[free]


def film_strain(u):
    return {0: u, 1: u, 5: 0.0}


def extract_coefficients(energy, h=0.05):
    """Quadratic and quartic coefficients of an even quartic energy."""
    f0, f1, f2 = energy(0.0), energy(h), energy(2*h)
    g1, g2 = (f1 - f0)/h**2, (f2 - f0)/(4*h**2)
    return 2*(g1 - (g2 - g1)/3), 4*(g2 - g1)/(3*h**2)


def film_coefficients(material, u):
    alpha, beta, s, Q = material
    return (alpha - 4*Q[1]*u/(s[0] + s[1]),
            beta + 4*Q[1]**2/(s[0] + s[1]))


# ---------------- example inputs: rough values for SrTiO3 ----------------
T, T0, curie = 300.0, 35.0, 8.0e4
s = (3.5e-12, -0.85e-12, 8.1e-12)
Q = (0.046, -0.0135, 0.019)
beta = 6.8e9
u, t, lattice = -0.009, 10e-9, 0.39e-9
s_sum = s[0] + s[1]


def alpha_at(temp):
    return (temp - T0)/(eps0*curie)


alpha = alpha_at(T)
sto = (alpha, beta, s, Q)
a_film, b_film = film_coefficients(sto, u)

# ---------------- film law: example and random cubic materials ----------------
num_a, num_b = extract_coefficients(
    lambda p: relaxed_energy((0, 0, p), sto, film_strain(u)))
assert abs(num_a/a_film - 1) < 1e-6 and abs(num_b/b_film - 1) < 1e-6

rng = np.random.default_rng(4)
for _ in range(30):
    c11 = rng.uniform(1.5e11, 4e11)
    c12 = c11*rng.uniform(-0.3, 0.8)
    S = np.linalg.inv(cubic_matrix(c11, c12, rng.uniform(5e10, 2e11)))
    trial = (rng.uniform(-5e8, 5e8), rng.uniform(1e9, 1e10),
             (S[0, 0], S[0, 1], S[3, 3]), tuple(rng.uniform(-0.1, 0.1, 3)))
    ut = rng.uniform(-0.02, 0.02)
    got = extract_coefficients(
        lambda p: relaxed_energy((0, 0, p), trial, film_strain(ut)))
    want = film_coefficients(trial, ut)
    assert abs(got[0] - want[0]) < 1e-6*(abs(trial[0]) + abs(want[0]))
    assert abs(got[1] - want[1]) < 1e-6*want[1]

# zero misfit: clamping leaves the quadratic coefficient alone, stiffens the quartic
zero_a, zero_b = extract_coefficients(
    lambda p: relaxed_energy((0, 0, p), sto, film_strain(0.0)))
assert abs(zero_a/alpha - 1) < 1e-6 and zero_b > 1.01*beta

# in-plane stress from the energy slope, then the same stress held fixed
du = 1e-4
stress = (relaxed_energy((0, 0, 0), sto, film_strain(u + du))
          - relaxed_energy((0, 0, 0), sto, film_strain(u - du)))/(4*du)
assert abs(stress*s_sum/u - 1) < 1e-7
load = np.array([stress, stress, 0, 0, 0, 0])
fix_a, fix_b = extract_coefficients(
    lambda p: relaxed_energy((0, 0, p), sto, {}, load))
assert abs(fix_a/a_film - 1) < 1e-6 and abs(fix_b/beta - 1) < 1e-6

# normal strain also held at zero: a different law
C = np.linalg.inv(cubic_matrix(*s))
c11, c12 = C[0, 0], C[0, 1]
assert abs((c11 + c12 - 2*c12**2/c11)*s_sum - 1) < 1e-10
q12 = c12*Q[0] + (c11 + c12)*Q[1]
a_all_held = alpha - 4*q12*u
all_held = {0: u, 1: u, 2: 0.0, 3: 0.0, 4: 0.0, 5: 0.0}
held_a, _ = extract_coefficients(
    lambda p: relaxed_energy((0, 0, p), sto, all_held))
assert abs(held_a/a_all_held - 1) < 1e-6

# Hessian in all three polarisation components at P = 0
a_plane = alpha - 2*u*(Q[0] + Q[1])/s_sum
h, unit = 1e-4, np.eye(3)
hessian = np.zeros((3, 3))
for i in range(3):
    for j in range(3):
        for si in (1, -1):
            for sj in (1, -1):
                point = h*(si*unit[i] + sj*unit[j])
                hessian[i, j] += si*sj*relaxed_energy(
                    point, sto, film_strain(u))/(4*h*h)
assert np.allclose(hessian, np.diag([a_plane, a_plane, a_film]),
                   rtol=0, atol=1e-5*alpha)


def polarisation_by_minimising(strain, field):
    base = relaxed_energy((0, 0, 0), sto, film_strain(strain))
    return minimize_scalar(
        lambda p: relaxed_energy((0, 0, p), sto, film_strain(strain))
        - base - field*p, bounds=(0, 0.5), method="bounded",
        options={"xatol": 1e-9}).x


# finite field, strain-driven transition, temperature-driven transition
test_field = 1e7
P_root = brentq(lambda p: a_film*p + b_film*p**3 - test_field, 0, 1)
assert abs(polarisation_by_minimising(u, test_field)/P_root - 1) < 1e-5
u_crit = alpha*s_sum/(4*Q[1])
assert polarisation_by_minimising(0.95*u_crit, 0.0) < 1e-4
u_polar = 1.2*u_crit
a_polar, _ = film_coefficients(sto, u_polar)
P_polar = np.sqrt(-a_polar/b_film)
assert abs(polarisation_by_minimising(u_polar, 0.0)/P_polar - 1) < 1e-4
T_shift = 4*eps0*curie*Q[1]*u/s_sum
T_found = brentq(lambda temp: extract_coefficients(
    lambda p: relaxed_energy((0, 0, p), (alpha_at(temp), beta, s, Q),
                             film_strain(u)))[0], 1, 400)
assert abs(T_found - (T0 + T_shift)) < 1e-3


def permittivity(a):
    return 1 + 1/(eps0*a)


# ---------------- gate stack: film in series with electrodes ----------------
screen_len, centroid, eps_channel, m_channel = 0.015e-9, 1e-9, 20.0, 0.3
C_dos = e**2*m_channel*me/(np.pi*hbar**2)
K_metal = screen_len/eps0
K_centroid = centroid/(eps0*eps_channel)
K = K_metal + K_centroid + 1/C_dos


def film_capacitance(a):
    return eps0*permittivity(a)/t


def stack_capacitance(a):
    return 1/(1/film_capacitance(a) + K)


def operating_point(V):
    def drive(p):
        E = a_film*p + b_film*p**3
        return t*E + K*(p + eps0*E)
    p = brentq(lambda x: drive(x) - V, -1, 1, xtol=1e-15)
    E = a_film*p + b_film*p**3
    return p, E, p + eps0*E


dV = 1e-3
C_numeric = (operating_point(dV)[2] - operating_point(-dV)[2])/(2*dV)
assert abs(C_numeric/stack_capacitance(a_film) - 1) < 1e-4
V_gate = 0.5
P_op, E_op, D_op = operating_point(V_gate)

# ---------------- sizes of neglected effects ----------------
T_hot, T_sat, dexp = 358.0, 40.0, 1e-6
a_hot = a_film + alpha_at(T_hot) - alpha
a_quantum = (T_sat/np.tanh(T_sat/T) - T)/(eps0*curie)
slope = -4*Q[1]/s_sum
a_expansion = abs(slope*dexp*(T_hot - T))
a_finite = abs(slope*u*u/2)
a_weak, a_strong = [alpha + f*slope*u for f in (0.9, 1.1)]
angle, coupling = np.radians(2.0), 2e29   # energy coupling*P^2*q^2, q in metres
a_rotation = 2*coupling*(lattice*angle/2)**2
burgers, nu = np.sqrt(2)*lattice, -s[1]/s[0]
h0 = burgers*(1 - nu/4)/(8*np.pi*(1 + nu)*abs(u)*0.5)
h_crit = brentq(lambda x: x - h0*(np.log(x/burgers) + 1), h0, 1000*h0)
barrier, m_tunnel, eps_fast, E_break = 1.0, 0.5, 5.0, 1e8
wkb = 2*t*np.sqrt(2*m_tunnel*me*barrier*e)/hbar
lowering = np.sqrt(e*E_op/(4*np.pi*eps0*eps_fast))
richardson = 4*np.pi*me*e*kB**2/sc.h**3
J_leak = richardson*T**2*np.exp(-(barrier - lowering)*e/(kB*T))


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("temperature", T, "K")
show("Curie-Weiss temperature T0 (rough)", T0, "K")
show("Curie constant (rough)", curie, "K")
show("s11 (rough)", s[0]*1e12, "1/TPa")
show("s12 (rough)", s[1]*1e12, "1/TPa")
show("Q11 (rough)", Q[0], "m4/C2")
show("Q12 (rough)", Q[1], "m4/C2")
show("beta, stress-free (rough)", beta/1e9, "1e9 J m5/C4")
show("misfit strain u", u*100, "%")
show("film thickness", t*1e9, "nm")
show("alpha, stress-free", alpha/1e8, "1e8 m/F")
show("shift of alpha by strain", (a_film - alpha)/1e8, "1e8 m/F")
show("alpha* of film", a_film/1e8, "1e8 m/F")
show("alpha* by numerical minimisation", num_a/1e8, "1e8 m/F")
show("beta* of film", b_film/1e9, "1e9 J m5/C4")
show("in-plane coefficient", a_plane/1e8, "1e8 m/F")
show("coefficient if normal strain held too", a_all_held/1e8, "1e8 m/F")
show("in-plane stress at P=0", stress/1e9, "GPa")
show("permittivity unstrained", permittivity(alpha), "(relative)")
show("permittivity strained", permittivity(a_film), "(relative)")
show("critical strain at 300 K", u_crit*100, "%")
show("transition shift", T_shift, "K")
show("transition temperature of film (ideal electrodes, no octahedral rotation)", T0 + T_shift, "K")
show("P at 1.2 x critical strain", P_polar*100, "uC/cm2")
show("metal screening length (rough)", screen_len*1e9, "nm")
show("channel centroid depth (rough)", centroid*1e9, "nm")
show("channel permittivity (rough)", eps_channel, "(relative)")
show("channel mass (rough)", m_channel, "m_e")
for name, k in (("metal", K_metal), ("centroid", K_centroid), ("DOS", 1/C_dos)):
    show(f"inverse capacitance, {name}", k/100, "cm2/uF")
show("film capacitance unstrained", film_capacitance(alpha)*100, "uF/cm2")
show("film capacitance strained", film_capacitance(a_film)*100, "uF/cm2")
show("stack capacitance unstrained", stack_capacitance(alpha)*100, "uF/cm2")
show("stack capacitance strained", stack_capacitance(a_film)*100, "uF/cm2")
show("gate drive above onset", V_gate, "V")
show("polarisation at drive", P_op*100, "uC/cm2")
show("field in film at drive", E_op/1e8, "MV/cm")
show("channel density at drive", D_op/e/1e4, "1/cm2")
show("channel Fermi energy / kT", D_op/C_dos*e/(kB*T), "")
show("film permittivity at drive",
     permittivity(a_film + 3*b_film*P_op**2), "(relative)")
show(f"permittivity at {T_hot:.0f} K", permittivity(a_hot), "(relative)")
show("permittivity, Q12 10% weaker", permittivity(a_weak), "(relative)")
show("permittivity, Q12 10% stronger", permittivity(a_strong), "(relative)")
show("quantum saturation / alpha*", 100*a_quantum/a_film, "%", 2)
show("differential expansion / alpha*", 100*a_expansion/a_film, "%", 2)
show("finite-strain term / alpha*", 100*a_finite/a_film, "%", 2)
show("2 degree octahedral rotation / alpha*", 100*a_rotation/a_film, "%", 2)
show("critical thickness, sixty-degree dislocations with full face-diagonal Burgers vector (lower for edge type)", h_crit*1e9, "nm", 2)
show("barrier (rough)", barrier, "eV")
show("tunnelling exponent (mass 0.5 m_e)", wkb, "", 3)
show("barrier lowering at drive", lowering, "eV", 2)
show("thermionic leakage", J_leak/1e4, "A/cm2", 2)
show("film field / rough breakdown field 1 MV/cm", E_op/E_break, "", 2)
print("done: every assertion held")
```

Running it gives:

```
temperature: 300 K
Curie-Weiss temperature T0 (rough): 35 K
Curie constant (rough): 8e+04 K
s11 (rough): 3.5 1/TPa
s12 (rough): -0.85 1/TPa
Q11 (rough): 0.046 m4/C2
Q12 (rough): -0.0135 m4/C2
beta, stress-free (rough): 6.8 1e9 J m5/C4
misfit strain u: -0.9 %
film thickness: 10 nm
alpha, stress-free: 3.741 1e8 m/F
shift of alpha by strain: -1.834 1e8 m/F
alpha* of film: 1.907 1e8 m/F
alpha* by numerical minimisation: 1.907 1e8 m/F
beta* of film: 7.075 1e9 J m5/C4
in-plane coefficient: 5.949 1e8 m/F
coefficient if normal strain held too: 3.366 1e8 m/F
in-plane stress at P=0: -3.396 GPa
permittivity unstrained: 302.9 (relative)
permittivity strained: 593.2 (relative)
critical strain at 300 K: -1.836 %
transition shift: 129.9 K
transition temperature of film (ideal electrodes, no octahedral rotation): 164.9 K
P at 1.2 x critical strain: 10.28 uC/cm2
metal screening length (rough): 0.015 nm
channel centroid depth (rough): 1 nm
channel permittivity (rough): 20 (relative)
channel mass (rough): 0.3 m_e
inverse capacitance, metal: 0.01694 cm2/uF
inverse capacitance, centroid: 0.05647 cm2/uF
inverse capacitance, DOS: 0.0498 cm2/uF
film capacitance unstrained: 26.82 uF/cm2
film capacitance strained: 52.52 uF/cm2
stack capacitance unstrained: 6.23 uF/cm2
stack capacitance strained: 7.03 uF/cm2
gate drive above onset: 0.5 V
polarisation at drive: 3.488 uC/cm2
field in film at drive: 0.06952 MV/cm
channel density at drive: 2.181e+13 1/cm2
channel Fermi energy / kT: 6.731 
film permittivity at drive: 522.6 (relative)
permittivity at 358 K: 415.3 (relative)
permittivity, Q12 10% weaker: 541.2 (relative)
permittivity, Q12 10% stronger: 656.2 (relative)
quantum saturation / alpha*: 1.3 %
differential expansion / alpha*: 0.62 %
finite-strain term / alpha*: 0.43 %
2 degree octahedral rotation / alpha*: 9.7 %
critical thickness, sixty-degree dislocations with full face-diagonal Burgers vector (lower for edge type): 16 nm
barrier (rough): 1 eV
tunnelling exponent (mass 0.5 m_e): 72.5 
barrier lowering at drive: 0.045 eV
thermionic leakage: 9.7e-10 A/cm2
film field / rough breakdown field 1 MV/cm: 0.07 
done: every assertion held
```
